# Copper dissolution driven by an illuminated p-n junction: verification in Python

```python
"""Copper dissolution driven by an illuminated p-n junction.
Result under test: the steady current I solves
  ln(1 + (I_L - I)/I_s)/f = eta_a(I) + eta_c(I) + I*R,   f = e/(k T)
I_L photocurrent, I_s saturation current, eta_a and eta_c magnitudes of the
anode and cathode overpotentials, R solution resistance between two disc pads.
Copper kinetics: j = j0*(exp(1.5 f eta) - exp(-0.5 f eta)).
Strong light: I = (m/(f R)) W(f R I_k/m), m = 8/3, W the Lambert function,
  I_k = (j0 A_a)^(1/4) (j0 A_c)^(3/4) (I_L/I_s)^(3/8).
All quantities are in SI units unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, root
from scipy.special import ellipe, ellipk, lambertw

temperature = 298.15
f = const.e / (const.k * temperature)
faraday = const.e * const.N_A
alpha_a, alpha_c = 1.5, 0.5
m = 1 / alpha_a + 1 / alpha_c
j0 = 1e-3
sat_current = 1e-14
radius_a, radius_c, distance = 2e-6, 200e-6, 2e-3
kappa = 0.5
area_a, area_c = np.pi * radius_a**2, np.pi * radius_c**2
molar_mass, density = 63.546e-3, 8960.0
diffusivity, concentration = 7e-10, 5.0
light_levels = [1e-10, 1e-8, 1e-6]
path_resistance = 1e7

disc_factor = 8 / (3 * np.pi**2)
R_a = disc_factor / (kappa * radius_a)
R_c = disc_factor / (kappa * radius_c)
R_mutual = 1 / (np.pi * kappa * distance)
R_pads = R_a + R_c - R_mutual


def rate(x, forward, backward):
    """Current density over j0 at reduced overpotential x = f*eta."""
    return np.expm1(forward * x) - np.expm1(-backward * x)


def overpotential(y, forward, backward):
    """Reduced overpotential that gives current density y*j0."""
    if y == 0:
        return 0.0
    top = np.log1p(y) / forward + 1
    return brentq(lambda x: rate(x, forward, backward) - y, 0, top,
                  xtol=1e-16, rtol=1e-14)


def budget(current, A_a=area_a, A_c=area_c):
    return (overpotential(current / (j0 * A_a), alpha_a, alpha_c) / f,
            overpotential(current / (j0 * A_c), alpha_c, alpha_a) / f)


def diode_voltage(current, light):
    return np.log1p((light - current) / sat_current) / f


def solve_current(light, R=R_pads, A_a=area_a, A_c=area_c):
    def mismatch(current):
        return (sum(budget(current, A_a, A_c)) + current * R
                - diode_voltage(current, light))
    return brentq(mismatch, 0, light, xtol=1e-30, rtol=1e-13)


# Illuminated diode: diffusion equation p'' - p + G = 0 in a long base,
# lengths in diffusion lengths, solved by finite differences.
def diffusion_flux(generation, p0, v):
    n, length = 4000, 20.0
    h = length / n
    left = p0 * np.expm1(v)
    bands = np.zeros((3, n - 1))
    bands[0, 1:] = 1 / h**2
    bands[2, :-1] = 1 / h**2
    bands[1] = -2 / h**2 - 1
    rhs = -generation * np.ones(n - 1)
    rhs[0] -= left / h**2
    rhs[-1] -= generation / h**2
    p = solve_banded((1, 1), bands, rhs)
    return (-3 * left + 4 * p[0] - p[1]) / (2 * h)


for v in (0.0, 3.0, 5.0, 7.5):
    assert abs(diffusion_flux(1.0, 1e-3, v)
               - (1 - 1e-3 * np.expm1(v))) < 1e-4


# Copper kinetics from the two one-electron steps in steady state,
# assuming that Cu+ stays at the surface until it reacts.
def two_step_rate(x, fast):
    """Net rate over exchange rate of step two; fast = ratio of exchanges."""
    up, down = np.exp(x / 2), np.exp(-x / 2)
    intermediate = (fast * up + down) / (fast * down + up)
    return intermediate * up - down


for x in (-9.0, -2.0, 0.5, 4.0, 9.0):
    reference = two_step_rate(x, 1e8)
    assert abs(rate(x, alpha_a, alpha_c) / reference - 1) < 1e-3


# Disc emitting unit current density into a half-space, kappa = 1.
def disc_potential(b, r):
    if r < b:
        return 2 * b / np.pi * ellipe((r / b)**2)
    k2 = (b / r)**2
    if k2 == 1:
        return 2 * b / np.pi
    return 2 * r / np.pi * (ellipe(k2) - (1 - k2) * ellipk(k2))


def rim_distance(theta, r):
    return -r * np.cos(theta) + np.sqrt(1 - (r * np.sin(theta))**2)


mean_direct = dblquad(lambda t, r: 2 * r * rim_distance(t, r) / np.pi,
                      0, 1, 0, np.pi)[0]
assert abs(mean_direct - 8 / (3 * np.pi)) < 1e-6
outside = dblquad(lambda t, s: s / np.pi
                  / np.sqrt(s * s + 2.25 - 3 * s * np.cos(t)),
                  0, 1, 0, np.pi)[0]
assert abs(outside - disc_potential(1, 1.5)) < 1e-7
angles = (np.arange(400) + 0.5) * np.pi / 400
assert abs(np.mean(rim_distance(angles, 0.6)) - disc_potential(1, 0.6)) < 1e-8
# Far-pad coupling: point-source value against the finite disc.
far_ratio = disc_potential(radius_c, distance) * 2 * distance / radius_c**2
assert abs(far_ratio - 1) < 2e-3


# Transient from the uncharged dark state, with all capacitances present.
def transient_current(light):
    cap_j, cap_a, cap_c = 1e-10, 0.2 * area_a, 0.2 * area_c

    def slopes(t, y):
        v, ea, ec = y
        through = (v - ea - ec) / R_pads
        return [(light - sat_current * np.expm1(f * v) - through) / cap_j,
                (through - j0 * area_a * rate(f * ea, alpha_a, alpha_c))
                / cap_a,
                (through - j0 * area_c * rate(f * ec, alpha_c, alpha_a))
                / cap_c]
    run = solve_ivp(slopes, (0, 1e4), [0, 0, 0], method="Radau",
                    rtol=1e-8, atol=1e-11)
    assert run.success
    return j0 * area_a * rate(f * run.y[1, -1], alpha_a, alpha_c)


currents = [solve_current(light) for light in light_levels]
transients = [transient_current(light) for light in light_levels]
for light, current, late in zip(light_levels, currents, transients):
    assert 0 < current < light
    assert abs(late / current - 1) < 1e-4


# Current divider: differential resistances against a finite difference.
def divider(current, light, R=R_pads):
    ea, ec = budget(current)
    xa, xc = f * ea, f * ec
    r_a = 1 / (f * j0 * area_a * (alpha_a * np.exp(alpha_a * xa)
                                + alpha_c * np.exp(-alpha_c * xa)))
    r_c = 1 / (f * j0 * area_c * (alpha_c * np.exp(alpha_c * xc)
                                + alpha_a * np.exp(-alpha_a * xc)))
    r_d = 1 / (f * (light + sat_current - current))
    return r_d / (r_d + r_a + r_c + R)


dividers = []
for light, current in zip(light_levels, currents):
    step = 1e-4 * light
    slope = (solve_current(light + step)
             - solve_current(light - step)) / (2 * step)
    dividers.append(divider(current, light))
    assert abs(slope / dividers[-1] - 1) < 1e-4

weak_fraction = 1 / (1 + sat_current / 2 * (1 / (j0 * area_a)
                     + 1 / (j0 * area_c)) + f * sat_current * R_pads)
weak_light = 1e-18
assert abs(solve_current(weak_light) / weak_light / weak_fraction - 1) < 1e-3

# Strong-light formula and scaling laws against roots of the full equation.
bright = light_levels[-1]
I_bright = currents[-1]
I_kin = ((j0 * area_a)**0.25 * (j0 * area_c)**0.75
         * (bright / sat_current)**0.375)


def strong_light(R):
    return m / (f * R) * lambertw(f * R * I_kin / m).real


I_no_R = solve_current(bright, 0.0)
I_path = solve_current(bright, path_resistance)
assert abs(I_kin / I_no_R - 1) < 0.01
assert abs(strong_light(R_pads) / I_bright - 1) < 0.01
assert abs(strong_light(path_resistance) / I_path - 1) < 0.01
light_exponent = np.log(solve_current(1.1 * bright, 0.0)
                        / solve_current(bright / 1.1, 0.0)) / np.log(1.21)
assert abs(light_exponent - 3 / 8) < 0.01
small_anode = solve_current(bright, 0.0, A_a=area_a / 16)
small_cathode = solve_current(bright, 0.0, A_c=area_c / 16)
density_gain = 16 * small_anode / I_no_R
cathode_loss = I_no_R / small_cathode
assert abs(density_gain / 8 - 1) < 0.02
assert abs(cathode_loss / 8 - 1) < 0.02


# Ring-resolved pads: local kinetics and nonuniform solution potential.
def ring_data(radius, count=24):
    edges = radius * np.sin(np.linspace(0, np.pi / 2, count + 1))
    mids = np.sqrt((edges[1:]**2 + edges[:-1]**2) / 2)
    discs = np.array([[disc_potential(b, r) for b in edges] for r in mids])
    return np.diff(discs, axis=1), np.pi * np.diff(edges**2)


rings_a, rings_c = ring_data(radius_a), ring_data(radius_c)


def pad_drop(current, rings, forward, backward):
    matrix, areas = rings
    start = overpotential(current / (j0 * areas.sum()), forward, backward)

    def residual(z):
        j = j0 * rate(z[:-1], forward, backward)
        return np.append(z[:-1] + f / kappa * matrix @ j - z[-1],
                         areas @ j / current - 1)
    guess = np.full(len(areas) + 1, start)
    guess[-1] += f * current * disc_factor / (
        kappa * np.sqrt(areas.sum() / np.pi))
    found = root(residual, guess, tol=1e-11)
    assert np.max(np.abs(residual(found.x))) < 1e-7
    j = j0 * rate(found.x[:-1], forward, backward)
    return found.x[-1] / f, j[-1] / j[0]


def ring_mismatch(current):
    return (pad_drop(current, rings_a, alpha_a, alpha_c)[0]
            + pad_drop(current, rings_c, alpha_c, alpha_a)[0]
            - current * R_mutual - diode_voltage(current, bright))


I_rings = brentq(ring_mismatch, 0.8 * I_bright, 1.2 * I_bright, rtol=1e-9,
                 xtol=1e-18)
edge_ratio = pad_drop(I_rings, rings_a, alpha_a, alpha_c)[1]
assert abs(I_rings / I_bright - 1) < 0.01

# Mean Cu2+ changes from the disc formula applied to steady diffusion.
# Migration is left out; with supporting ions it lowers the anode excess.
# The excess is still comparable with the bulk concentration or above it, so
# constant composition is a poor approximation at the anode. The assertion
# covers the cathode only.
ion_flow = I_bright / (2 * faraday)
depletion = disc_factor * ion_flow / (diffusivity * radius_c)
excess = disc_factor * ion_flow / (diffusivity * radius_a)
assert depletion < 0.1 * concentration

print(f"Temperature: {temperature:.2f} K; 1/f: {1e3/f:.3f} mV")
print(f"Exchange current density j0: {j0:.1e} A/m^2")
print(f"Saturation current I_s: {sat_current:.1e} A")
print(f"Anode, cathode radius: {radius_a*1e6:.0f}, {radius_c*1e6:.0f} um")
print(f"Pad distance: {distance*1e3:.0f} mm; conductivity: {kappa:.2f} S/m")
print(f"Anode, cathode area: {area_a:.4e}, {area_c:.4e} m^2")
print(f"Exchange currents anode, cathode: {j0*area_a:.4e}, "
      f"{j0*area_c:.4e} A")
print(f"Disc factor 8/(3 pi^2): {disc_factor:.5f}")
print(f"Mean disc potential by integration, units j*a/kappa: "
      f"{mean_direct:.5f}")
print(f"R anode, cathode, mutual: {R_a/1e3:.2f}, {R_c/1e3:.3f}, "
      f"{R_mutual/1e3:.3f} kohm")
print(f"R total: {R_pads/1e3:.2f} kohm")
print(f"I/I_L for vanishing light: {weak_fraction:.4f}")
for light, current, late, share in zip(light_levels, currents,
                                       transients, dividers):
    ea, ec = budget(current)
    j = current / area_a
    speed = j * molar_mass / (2 * faraday * density)
    print(f"Photocurrent I_L: {light*1e9:.1f} nA")
    print(f"  I: {current*1e9:.5f} nA; I/I_L: {current/light:.4f}")
    print(f"  I from transient: {late*1e9:.5f} nA; dI/dI_L: {share:.5f}")
    print(f"  open-circuit, working voltage: "
          f"{diode_voltage(0, light)*1e3:.2f}, "
          f"{diode_voltage(current, light)*1e3:.2f} mV")
    print(f"  eta_a, eta_c, I*R: {ea*1e3:.2f}, {ec*1e3:.3f}, "
          f"{current*R_pads*1e3:.4f} mV")
    print(f"  anode j: {j:.3f} A/m^2; recession: {speed*1e9:.4f} nm/s"
          f" = {speed*6e10:.2f} nm/min")
print("Brightest level, currents in nA:")
print(f"  I_k formula: {I_kin*1e9:.4f}; full root R=0: {I_no_R*1e9:.4f}")
print(f"  Lambert, pad R: {strong_light(R_pads)*1e9:.4f}; "
      f"full root: {I_bright*1e9:.4f}")
print(f"  Lambert, {path_resistance/1e6:.0f} Mohm: "
      f"{strong_light(path_resistance)*1e9:.4f}; "
      f"full root: {I_path*1e9:.4f}")
print(f"  ring-resolved pads: {I_rings*1e9:.4f}")
print(f"Outer/inner ring current density on anode: {edge_ratio:.4f}")
print(f"Light exponent at R=0: {light_exponent:.4f} (limit {3/8:.4f})")
print(f"Anode area/16 without R: anode j rises by factor {density_gain:.3f}")
print(f"Cathode area/16 without R: current falls by factor {cathode_loss:.3f}")
print(f"Cu2+ bulk: {concentration:.1f} mol/m^3; diffusivity: "
      f"{diffusivity:.1e} m^2/s")
print(f"Steady Cu2+ cathode depletion, anode excess without migration: {depletion:.4f}, "
      f"{excess:.3f} mol/m^3")
print(f"Copper molar mass: {molar_mass*1e3:.3f} g/mol; density: "
      f"{density:.0f} kg/m^3")
print("checks complete")
```

Printed output:

```
Temperature: 298.15 K; 1/f: 25.693 mV
Exchange current density j0: 1.0e-03 A/m^2
Saturation current I_s: 1.0e-14 A
Anode, cathode radius: 2, 200 um
Pad distance: 2 mm; conductivity: 0.50 S/m
Anode, cathode area: 1.2566e-11, 1.2566e-07 m^2
Exchange currents anode, cathode: 1.2566e-14, 1.2566e-10 A
Disc factor 8/(3 pi^2): 0.27019
Mean disc potential by integration, units j*a/kappa: 0.84883
R anode, cathode, mutual: 270.19, 2.702, 0.318 kohm
R total: 272.57 kohm
I/I_L for vanishing light: 0.7153
Photocurrent I_L: 0.1 nA
  I: 0.09399 nA; I/I_L: 0.9399
  I from transient: 0.09399 nA; dI/dI_L: 0.92819
  open-circuit, working voltage: 236.64, 164.46 mV
  eta_a, eta_c, I*R: 152.78, 11.649, 0.0256 mV
  anode j: 7.479 A/m^2; recession: 0.2749 nm/s = 16.49 nm/min
Photocurrent I_L: 10.0 nA
  I: 2.03530 nA; I/I_L: 0.2035
  I from transient: 2.03530 nA; dI/dI_L: 0.08681
  open-circuit, working voltage: 354.96, 349.11 mV
  eta_a, eta_c, I*R: 205.46, 143.097, 0.5548 mV
  anode j: 161.964 A/m^2; recession: 5.9526 nm/s = 357.16 nm/min
Photocurrent I_L: 1000.0 nA
  I: 11.93006 nA; I/I_L: 0.0119
  I from transient: 11.93006 nA; dI/dI_L: 0.00430
  open-circuit, working voltage: 473.27, 472.97 mV
  eta_a, eta_c, I*R: 235.75, 233.967, 3.2518 mV
  anode j: 949.364 A/m^2; recession: 34.8917 nm/s = 2093.50 nm/min
Brightest level, currents in nA:
  I_k formula: 12.5664; full root R=0: 12.5072
  Lambert, pad R: 11.9814; full root: 11.9301
  Lambert, 10 Mohm: 5.5720; full root: 5.5656
  ring-resolved pads: 11.9319
Outer/inner ring current density on anode: 1.0798
Light exponent at R=0: 0.3780 (limit 0.3750)
Anode area/16 without R: anode j rises by factor 8.019
Cathode area/16 without R: current falls by factor 7.967
Cu2+ bulk: 5.0 mol/m^3; diffusivity: 7.0e-10 m^2/s
Steady Cu2+ cathode depletion, anode excess without migration: 0.1193, 11.931 mol/m^3
Copper molar mass: 63.546 g/mol; density: 8960 kg/m^3
checks complete
```
